# Faust-Henry Coefficient and the LO/TO Raman Ratio, with GaAs

**Q.** In a zincblende crystal, the longitudinal (LO) and transverse (TO) optical phonons near zero wavevector involve the same relative motion of two sublattices. Why should equal displacements scatter light with different strengths?

**A.** Because the LO displacement carries a macroscopic electric field, and that field also changes the optical susceptibility. Let \(\mathbf u\) be the displacement of one sublattice relative to the other, \(\mu\) the reduced mass, \(Z\) the Born charge and \(\Omega\) the cell volume. I use Gaussian atomic units, with \(\hbar=e=1\). The phonon is harmonic, and the light is far from electronic resonance, so the electrons follow the slow lattice motion. To first order, the tetrahedral symmetry of zincblende allows

\[
\delta\chi_{xy}=a\,u_z+b\,E_z,\qquad
a=\left.\frac{\partial\chi_{xy}}{\partial u_z}\right|_{E},\qquad
b=\left.\frac{\partial\chi_{xy}}{\partial E_z}\right|_{u},
\]

and the cyclic permutations. Here \(\chi\) is the electronic susceptibility at the light frequency, and \(E\) is the macroscopic phonon field. The term \(au\) is scattering by atomic displacement at fixed field. The term \(bE\) is the electro-optic contribution.

**Q.** A transverse polar phonon also has an electric field. Why leave the second term out for TO?

**A.** Its size follows from Maxwell's equations. For a transverse wave of wavevector \(q\), they give \(q^2E=(\omega^2/c^2)(E+4\pi P)\), hence

\[
E_{\rm TO}=\frac{4\pi(\omega/c)^2}{q^2-(\omega/c)^2}\,P .
\]

In backscattering, \(q\) is about twice the wavevector of the light inside the crystal, far larger than \(\omega/c\) at the phonon frequency. We may therefore set \(E_{\rm TO}=0\). The same \(q\) is small compared with the Brillouin zone, so zone-centre coefficients can be used. In forward scattering at very small angles the first condition can fail, and the TO phonon becomes a polariton.

**Q.** Then what fixes the LO field? You cannot choose it independently of \(u\).

**A.** There is no free charge, so \(\nabla\cdot\mathbf D=0\). For a longitudinal wave \(\mathbf D\) is parallel to \(\mathbf q\), and this condition requires \(D=0\). The lattice equation and the polarization are

\[
\mu\ddot u=-\mu\omega_T^2u+ZE,\qquad
P=\frac{Zu}{\Omega}+\frac{\varepsilon_\infty-1}{4\pi}E .
\]

The same \(Z\) appears in both because force and dipole are derivatives of one energy containing \(-ZuE\). Here \(\varepsilon_\infty\) is the electronic dielectric constant. Inserting \(P\) in \(D=E+4\pi P=0\) gives

\[
0=\varepsilon_\infty E+\frac{4\pi Zu}{\Omega}
\quad\Longrightarrow\quad
E=-\frac{4\pi Z}{\Omega\varepsilon_\infty}u .
\]

The force \(ZE\) opposes the displacement whatever the sign of \(Z\). It stiffens the mode:

\[
\omega_L^2=\omega_T^2+\frac{4\pi Z^2}{\Omega\varepsilon_\infty\mu}.
\]

**Q.** To use that field I would need \(Z\), \(\Omega\), \(\varepsilon_\infty\) and \(b\) separately. Where does a measurable ratio come from?

**A.** The frequencies already contain most of this information. At \(\omega_L\), the lattice equation reads

\[
-\mu\omega_L^2u=-\mu\omega_T^2u+ZE
\quad\Longrightarrow\quad
\frac{E}{u}=-\frac{\mu(\omega_L^2-\omega_T^2)}{Z}.
\]

The LO modulation per unit displacement is therefore

\[
a_{\rm LO}=a+b\frac{E}{u}
=a-\frac{b\mu}{Z}(\omega_L^2-\omega_T^2),
\qquad a_{\rm TO}=a .
\]

Dividing by \(a\) leaves one unknown combination. Define the Faust-Henry coefficient

\[
C=\frac{aZ}{b\mu\omega_T^2}.
\]

Then \(b\mu/(aZ)=1/(C\omega_T^2)\), and

\[
\frac{a_{\rm LO}}{a_{\rm TO}}
=1-\frac{\omega_L^2-\omega_T^2}{C\omega_T^2}
=1-\frac{\Delta}{C},\qquad
\Delta=\frac{\omega_L^2}{\omega_T^2}-1 .
\]

If we reverse the definition of \(u\), both \(a\) and \(Z\) change sign, so \(C\) does not. A negative \(C\) makes the two contributions add in LO. A positive \(C\) makes them oppose, and at \(C=\Delta\) the LO line vanishes at this order. For \(|C|\gg\Delta\) the electro-optic contribution is negligible and the amplitudes become equal.

**Q.** So far \(C\) is a convenient grouping of symbols. Does it have a meaning outside Raman scattering?

**A.** Yes. Apply a static field while preventing macroscopic strain. The ions move until \(\mu\omega_T^2u=ZE\), so

\[
\frac{d\chi_{xy}}{dE_z}
=b+a\frac{Z}{\mu\omega_T^2}=b(1+C).
\]

Thus \(C\) is the ionic part of the clamped electro-optic response divided by its electronic part. At \(C=-1\) they cancel in the static response, although they add in the LO phonon. The difference is the sign of \(u/E\): the static displacement follows the force \(ZE\), whereas in the LO mode the field opposes the displacement.

**Q.** An electro-optic measurement gives the total. How do you obtain the electronic part alone?

**A.** From second-harmonic generation, whose optical fields are too fast for the ions when the pump frequency lies far above \(\omega_T\). At fixed \(u\), the cubic field energy \(-\Omega bE_xE_yE_z\) gives both \(\delta\chi_{xy}=bE_z\) and \(P_z=bE_xE_y\). With \(E_x=E_y=E_0\cos\omega t\),

\[
P_z=\frac{bE_0^2}{2}(1+\cos2\omega t).
\]

The coefficient \(d\) is defined by a second-harmonic amplitude \(2dE_0^2\), so \(b=4d\). This neglects dispersion between the frequencies involved.

The electro-optic coefficient \(r\) is defined by \(\delta(\varepsilon^{-1})_{xy}=rE_z\). For a small change, \(\delta(\varepsilon^{-1})=-\varepsilon^{-1}(\delta\varepsilon)\varepsilon^{-1}\). In SI susceptibility units \(\delta\varepsilon_{xy}=4dE_z\), and with refractive index \(n\),

\[
r_{\rm el}=-\frac{4d}{n^4},\qquad
r_{\rm clamped}=r_{\rm el}(1+C),\qquad
C=\frac{r_{\rm clamped}}{r_{\rm el}}-1 .
\]

**Q.** Every step uses the same linear equations. Can the relation be confronted with a crystal in which \(a\), \(b\) and \(Z\) are not inserted by hand?

**A.** A tetrahedral bond model does this. Each cell has four bonds \(\mathbf b_j=\mathbf b_j^0+\mathbf u\), each holding two electrons in a two-level system. Its energy is

\[
W=\mathbf E\cdot\mathbf u+\sum_{j=1}^4
\left[-2\sqrt{V_j^2+\left(V_p+\tfrac12\mathbf E\cdot\mathbf b_j\right)^2}
+\frac{A}{b_j^4}\right],
\qquad V_j=V_0\frac{b_0^2}{b_j^2}.
\]

The first term collects the core charges and the bond midpoints. The repulsion \(A\) makes \(b_0=4.6\) bohr the equilibrium length, and \(V_0=0.09\), \(V_p=0.05\) hartree. The model has no local-field corrections and does not represent GaAs.

Derivatives of \(W\) give \(C=-0.2491\). Separately, the field was found at each small displacement by solving \(D=0\), and the force and susceptibility were differentiated along that path. The force constant rises from 0.030306 to 0.059347 hartree/bohr², so \(\Delta=0.9583\). The formula gives

\[
1+\frac{0.9583}{0.2491}=4.847,
\]

and the direct susceptibility calculation also gives 4.847. Letting the ions relax in a static field gives \(r_{\rm clamped}/r_{\rm el}=0.7509\), which is \(1+C\). This large splitting is a severe case: the LO amplitude is almost five times the TO amplitude.

**Q.** A spectrometer records intensity, not amplitude per displacement. Is squaring \(1-\Delta/C\) enough?

**A.** No. The two phonons also have different quantum and thermal displacements. With its field included, the LO restoring force is \(-\mu\omega_L^2u\), so its Hamiltonian is \(p^2/2\mu+\mu\omega_L^2u^2/2\). The TO Hamiltonian has the same mass and frequency \(\omega_T\). Creating one phonon from a state with \(m\) phonons has squared matrix element \((m+1)/(2\mu\omega)\). Its thermal average is

\[
\frac{n(\omega)+1}{2\mu\omega},\qquad
n(\omega)+1=\frac{1}{1-e^{-\omega/k_BT}} .
\]

The modulated dipole radiates power proportional to \(\nu^4\), where \(\nu\) is the scattered-light frequency. A photon counter records power divided by photon energy, hence \(\nu^3\). For Stokes line areas, equal polarization factors and the same laser intensity, refractive index and detection efficiency,

\[
\frac{I_{\rm LO}}{I_{\rm TO}}
=F\left(1-\frac{\Delta}{C}\right)^2,\qquad
F=\left(\frac{\nu_L}{\nu_T}\right)^3
\frac{\omega_T}{\omega_L}
\frac{n(\omega_L)+1}{n(\omega_T)+1}.
\]

For measured power, replace the cube by a fourth power. Areas are required because peak heights also depend on the linewidths.

**Q.** Equal polarization factors sound like an idealization. In backscattering from a (001) face, I see no allowed TO line at all.

**A.** Correct. There both light polarizations lie in the \(xy\) plane, so only \(\delta\chi_{xy}\) contributes. It couples to \(u_z\), which is longitudinal. A (111) face gives both lines in one spectrum. Take incident and scattered polarizations parallel to a unit vector \(\mathbf e\) perpendicular to \(\mathbf q\parallel[111]\). Then

\[
\mathbf e\cdot\delta\chi\cdot\mathbf e
=\alpha\,\mathbf v\cdot\mathbf u,\qquad
\mathbf v=2(e_ye_z,\;e_ze_x,\;e_xe_y),
\]

where \(\alpha\) is \(a_{\rm LO}\) or \(a_{\rm TO}\). Since \(e_x+e_y+e_z=0\), squaring gives

\[
0=1+2(e_xe_y+e_ye_z+e_ze_x),
\]

so the sum of pair products is \(-1/2\). The component of \(\mathbf v\) along \(\mathbf q\) is \(2(-1/2)/\sqrt3=-1/\sqrt3\), which gives an LO weight of \(1/3\).

For the total weight, square the sum of pairs. Its cross terms equal \(2e_xe_ye_z(e_x+e_y+e_z)=0\), so the sum of squared pairs is \(1/4\) and \(|\mathbf v|^2=1\). The two TO modes share the remaining \(2/3\). These weights do not depend on the in-plane angle, and

\[
R_{111}=\frac F2\left(1-\frac{\Delta}{C}\right)^2 .
\]

If the scattered polarization is \(\mathbf f\perp\mathbf e\), the LO signal is proportional to \(\sum_{i\ne j}e_if_j=(\sum_ie_i)(\sum_jf_j)-\mathbf e\cdot\mathbf f=0\). Crossing the polarizers thus removes LO and helps to identify the lines.

**Q.** Now give me a value for GaAs, and say what went into it.

**A.** The inputs are rough typical values: clamped \(|r|=1.5\) pm/V, \(|d|=100\) pm/V and \(n=3.3\). They give

\[
|r_{\rm el}|=\frac{4(100)}{3.3^4}=3.373\ {\rm pm/V}.
\]

I take \(r_{\rm clamped}\) and \(r_{\rm el}\) to have the same sign. Then

\[
C=\frac{1.5}{3.373}-1=-0.555 .
\]

The ionic part cancels somewhat more than half of the electronic part. Varying \(|d|\) from 80 to 120 pm/V, with the other inputs fixed, moves \(C\) from \(-0.44\) to \(-0.63\). The index enters as a fourth power: \(n=3.48\) instead of 3.3 would give \(-0.45\). The pump wavelength of \(d\) matters as well: at 10.6 µm the ions still respond weakly and raise \(|d|\) about 11% above \(|b|/4\), which would move \(C\) to about \(-0.51\); at 4 µm the excess is about 1.5%. Even the first decimal is therefore uncertain; further digits are kept only so that the arithmetic can be followed.

**Q.** What would that value predict in a Raman spectrum?

**A.** Take rough frequencies \(\omega_T=270\) and \(\omega_L=290\) cm⁻¹, a temperature of 300 K and a 1064 nm laser. Then \(\Delta=(290/270)^2-1=0.1536\), and the amplitude ratio is \(1+0.1536/0.555=1.277\). The remaining factor is

\[
F=0.9934\times\frac{270}{290}\times0.9666=0.894 .
\]

Hence \(R_{111}=0.447\times1.277^2=0.73\). Without the electro-optic term it would be 0.45. The field raises the predicted LO/TO area ratio by 63%, although the two frequencies differ by only about 7%.

**Q.** Suppose I measure the ratio instead. A square has two roots. How do you recover \(C\)?

**A.** Set \(s=\sqrt{2R_{111}/F}=|1-\Delta/C|\). The two signs give

\[
C=\frac{\Delta}{1-s}\qquad\text{or}\qquad
C=\frac{\Delta}{1+s}.
\]

For illustration, assume a reading \(R_{111}=0.75\); this is not a measurement. Then \(s=\sqrt{1.50/0.894}=1.295\), and the roots are \(-0.52\) and \(+0.07\).

The optical route has a different ambiguity. If only the magnitudes of \(r\) and \(d\) are known, it gives \(-0.56\) or \(-1.44\), the latter for opposite signs. The nearby pair is \(-0.52\) and \(-0.56\). In a real experiment such agreement would select the root. Here it shows how the selection works, since the reading was assumed. The opposite-sign choice predicts \(R_{111}=0.55\), well separated from 0.73 for these inputs.

**Q.** How accurate must my intensity ratio be?

**A.** For the negative root, \(C=-\Delta/(s-1)\). At fixed \(\Delta\), and with \(\delta s/s=\delta R/(2R)\),

\[
\frac{\delta C}{C}=-\frac{\delta s}{s-1}
=-\frac{s}{2(s-1)}\frac{\delta R}{R}.
\]

At \(s=1.295\) the magnification is about 2.2. A reading 5% lower gives \(C=-0.59\), and one 5% higher gives \(-0.47\). The frequency splitting matters too. Keeping the reading at 0.75 but moving \(\omega_L\) from 290 to 295 cm⁻¹ changes \(C\) from \(-0.52\) to \(-0.62\). The rounded frequencies used here are adequate for illustration, not for a precise determination.

**Q.** Real GaAs has carriers, piezoelectric strain and a band gap near your laser energy. Which of these spoils the result?

**A.** The inferred \(-0.56\) is close to the rough size, about \(-0.5\), associated with GaAs. The rounded 20 cm⁻¹ splitting is somewhat smaller than the real one. One assumption at risk is that long-wavelength optical data supply the \(C\) needed at 1064 nm. The photon energy is 1.165 eV, against a rough gap of 1.4 eV. A contribution with one resonant denominator would grow by \(1/[1-(1.165/1.4)^2]\approx3.3\). That is not a correction factor for \(C\), because \(a\) and \(b\) both change, but it warns against transferring \(C\) unchanged. In the bond model, which lacks this low gap, \(|C|\) rises by 20% between zero frequency and the laser frequency. That figure cannot be carried over to GaAs: in the model \(a\) is the sum of two larger terms that partly cancel, so its change with frequency depends strongly on the chosen bond parameters. A Raman determination yields \(C\) at its own laser wavelength.

The other effects can be estimated for these parameters. Carriers couple the LO phonon to plasma oscillations. With effective mass 0.07 electron masses, and neglecting damping and plasmon dispersion, a density of \(10^{16}\) cm⁻³ moves the upper mode to 290.3 cm⁻¹ and changes its intensity by 0.3% relative to bare LO. At \(10^{17}\) cm⁻³ the values are about 293 cm⁻¹ and 2.9%. Leaving a rough piezoelectric strain contribution of 0.19 pm/V in \(r\) shifts \(C\) by 0.06 in magnitude. Retardation shifts the TO frequency by only 0.004 cm⁻¹ in this backscattering geometry. The values behind these estimates are listed in the numerical output.

One further limit concerns the geometry. GaAs is transparent at 1064 nm, so light reflected from the rear face also produces forward scattering. This adds to the LO line, but the forward TO phonon is a polariton and appears at a lower frequency. For these parameters the shift is about 6 cm⁻¹ at 10° from the beam outside the crystal, 1.6 cm⁻¹ at 20° and below 1 cm⁻¹ at 30°. With a narrow collection cone the forward TO light falls outside the TO line, and the measured LO/TO ratio is too high for the formula. With a wide aperture much of it falls back inside the line and the error is smaller. It is avoided by suppressing the rear reflection or keeping it out of the collected light.

## Table of computed values

```
TEST CRYSTAL (two-level bonds, not GaAs)
bond length: 4.6 bohr
covalent energy: 0.09 hartree
polar energy: 0.05 hartree
Born charge: 1.9322 e
high-frequency dielectric constant: 5.3898
TO force constant: 0.030306 hartree/bohr^2
LO force constant from D=0: 0.059347 hartree/bohr^2
C from a, b, Z, K: -0.24908
LO/TO amplitude ratio, direct: 4.84730
LO/TO amplitude ratio, formula: 4.84730
clamped/electronic r, direct: 0.75092
GaAs, ROUGH INPUTS
TO frequency: 270 cm^-1
LO frequency: 290 cm^-1
temperature: 300 K
laser wavelength: 1064 nm
refractive index: 3.3
clamped |r|: 1.5 pm/V
second-harmonic |d|: 100 pm/V
GaAs, RESULTS
electronic |r|: 3.373 pm/V
C, same signs of r: -0.555
C, opposite signs of r: -1.445
C if |d| = 80 pm/V: -0.444
C if |d| = 120 pm/V: -0.629
wL^2/wT^2 - 1: 0.1536
LO/TO amplitude ratio: 1.2767
Bose factor ratio LO/TO: 0.9666
scattered-frequency factor: 0.9934
full kinematic factor: 0.8941
(111) LO/TO ratio without electro-optic term: 0.447
(111) LO/TO ratio with it: 0.729
(111) LO/TO ratio, opposite signs of r: 0.547
RAMAN INVERSION, ASSUMED READING
assumed (111) LO/TO ratio: 0.75
C, negative root: -0.520
C, positive root: 0.067
C if reading 5% lower: -0.585
C if reading 5% higher: -0.469
C if LO at 295 cm^-1: -0.620
NEGLECTED EFFECTS (rough: mass 0.07 m_e, gap 1.4 eV)
carriers 1e+16 cm^-3: plasma 34.3 cm^-1, upper mode 290.27 cm^-1, intensity/LO 1.003
carriers 1e+17 cm^-3: plasma 108.5 cm^-1, upper mode 293.05 cm^-1, intensity/LO 1.029
strain part of r (p 0.07, piezo 2.7 pm/V): 0.19 pm/V
shift of C if strain part left in r: 0.056
retardation shift of TO: 0.0044 cm^-1
laser photon energy: 1.165 eV
C(laser)/C(static), bond model: 1.200
lowest-gap factor 1/(1-(photon/gap)^2): 3.25
```
